# Interface Segregation Energy of a Dopant from Matched Supercells: verification in Python

```python
"""Interface segregation energy of a donor from matched supercells.

Result under test, for the same host species replaced in both places:
  E_seg = [E_int(D) - E_int] - [E_bulk(D+) - E_bulk + E_F + dV]
E_int: neutral metal-semiconductor contact; E_bulk: semiconductor cell;
E_F: contact Fermi level; dV: bulk minus contact host reference level.
Dopant and host chemical potentials are absent. The independent check
moves the donor inside one closed contact. Model: independent electrons
on a ring, two spins, one electron per host atom and two per donor.
Energies are in eV. Electronic smearing is used in metallic cells.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq
from scipy.special import expit, gammaln

T_METAL, T_STRONG, T_WEAK, T_INTERFACE = 1.0, 2.0, 1.2, 1.0
METAL_LEVEL, HOST_LEVEL, DONOR_LEVEL = 0.2, 0.0, -1.5
BULK_ZERO = 0.5          # deliberate shift of the bulk-cell energy zero
SMEARING = 0.05
N_SEMI, N_BULK = 100, 200
SIZES = (400, 800)       # metal atoms in the contact cells
DEEP = 40                # semiconductor site index, counted from zero


def ring_levels(site_levels, bonds):
    """Eigenvalues of a ring; bonds[j] joins j and j+1."""
    n = len(site_levels)
    h = np.diag(np.array(site_levels, dtype=float))
    for j, hopping in enumerate(bonds):
        m = (j + 1) % n
        h[j, m] = h[m, j] = -hopping
    return np.linalg.eigvalsh(h)


def free_energy(levels, electrons):
    """Closed-cell electronic free energy and its Fermi level."""
    def excess(mu):
        return 2 * expit((mu - levels) / SMEARING).sum() - electrons
    mu = brentq(excess, levels[0] - 2, levels[-1] + 2, xtol=1e-13)
    omega = -2 * SMEARING * np.logaddexp(0, (mu - levels) / SMEARING).sum()
    return omega + mu * electrons, mu


@lru_cache(maxsize=None)
def contact(n_metal, n_semi=N_SEMI, donors=()):
    """Neutral contact; donor index 0 is the first semiconductor site,
    -1 is the last metal site, n_semi is the first metal site."""
    n = n_metal + n_semi
    sites = np.array([METAL_LEVEL] * n_metal + [HOST_LEVEL] * n_semi)
    for d in donors:
        sites[(n_metal + d) % n] = DONOR_LEVEL
    semi_bonds = [T_STRONG if j % 2 == 0 else T_WEAK
                  for j in range(n_semi - 1)]
    bonds = ([T_METAL] * (n_metal - 1) + [T_INTERFACE]
             + semi_bonds + [T_INTERFACE])
    return free_energy(ring_levels(sites, bonds), n + len(donors))


def bulk_cell(with_donor, net_charge):
    """Semiconductor ring, including ions in the shifted potential."""
    sites = np.full(N_BULK, HOST_LEVEL + BULK_ZERO)
    if with_donor:
        sites[0] = DONOR_LEVEL + BULK_ZERO
    levels = ring_levels(sites, [T_STRONG, T_WEAK] * (N_BULK // 2))
    ion_charge = N_BULK + int(with_donor)
    electrons = ion_charge - net_charge
    pairs, single = divmod(electrons, 2)
    energy = 2 * levels[:pairs].sum() + single * levels[pairs]
    return energy - BULK_ZERO * ion_charge


def large_metal(function):
    """Remove the leading inverse-length term using two sizes."""
    small, large = SIZES
    return (large * function(large) - small * function(small)) / (large - small)


bulk_perfect = bulk_cell(False, 0)
bulk_ionized = bulk_cell(True, 1)
bulk_neutral = bulk_cell(True, 0)
alignment = BULK_ZERO


def interface_addition(n_metal, site):
    return contact(n_metal, donors=(site,))[0] - contact(n_metal)[0]


def bulk_addition(n_metal):
    fermi = contact(n_metal)[1]
    return bulk_ionized - bulk_perfect + fermi + alignment


def matched(n_metal, site):
    return interface_addition(n_metal, site) - bulk_addition(n_metal)


def direct(n_metal, site):
    return (contact(n_metal, donors=(site,))[0]
            - contact(n_metal, donors=(DEEP,))[0])


# Matched-cell result against a direct move in one closed contact.
layers = (0, 1, 2, 3, 5, 9)
segregation = {s: large_metal(lambda n: matched(n, s)) for s in layers}
moves = {s: large_metal(lambda n: direct(n, s)) for s in layers}
for s in layers:
    assert abs(segregation[s] - moves[s]) < 2e-4, (s, segregation[s], moves[s])
e_seg = segregation[0]

# Finite metal, smearing not small against the level spacing: the released
# electron costs E_F plus about half the inverse level density. At layer 1
# the direct move nearly cancels this extra term; the matched value keeps it.
finite_gap = {n: matched(n, 0) - direct(n, 0) for n in SIZES}
finite_law = {n: np.pi * T_METAL / (2 * n) for n in SIZES}
assert abs(finite_gap[SIZES[1]] / finite_law[SIZES[1]] - 1) < 0.03

# Donor level: total-energy difference against the bound-state equation.
depth = HOST_LEVEL - DONOR_LEVEL
half_gap, half_width = abs(T_STRONG - T_WEAK), T_STRONG + T_WEAK


def bound_condition(x):
    return depth * x - np.sqrt((half_gap**2 - x**2) * (half_width**2 - x**2))


donor_analytic = brentq(bound_condition, 0, half_gap)
donor_total = bulk_neutral - bulk_ionized - alignment
assert abs(donor_total - donor_analytic) < 1e-6
fermi_limit = large_metal(lambda n: contact(n)[1])
assert abs(fermi_limit - METAL_LEVEL) < 2e-4
add_interface = large_metal(lambda n: interface_addition(n, 0))
add_bulk = large_metal(bulk_addition)
neutral_reference = add_interface - (bulk_neutral - bulk_perfect)
predicted_neutral = moves[0] - (donor_analytic - METAL_LEVEL)
assert abs(neutral_reference - predicted_neutral) < 5e-4
assert abs(neutral_reference - moves[0]) > 0.1

# Different host species replaced: reservoir energies must remain.
mu_host = bulk_perfect / N_BULK
metal_ring = ring_levels([METAL_LEVEL] * 800, [T_METAL] * 800)
mu_metal = free_energy(metal_ring, 800)[0] / 800
metal_without_mu = large_metal(lambda n: matched(n, -1))
metal_site = metal_without_mu + mu_metal - mu_host


def closed_metal_exchange(n):
    """Two donors move to metal sites at fixed total composition."""
    n_semi_after = N_SEMI - 2
    after = contact(n + 2, n_semi_after, (-1, n_semi_after))[0]
    before = contact(n, N_SEMI, (34, 65))[0]
    return (after - before) / 2


metal_direct = large_metal(closed_metal_exchange)
assert abs(metal_site - metal_direct) < 5e-4, (metal_site, metal_direct)
assert abs(metal_without_mu - metal_direct) > 0.1

# Site occupation: exact canonical counting against the isotherm.
temperature = 900.0
kt = boltzmann * temperature / charge
bulk_sites, interface_sites, dopants = 200000, 400, 1000
count = np.arange(interface_sites + 1)


def log_choose(n, r):
    return gammaln(n + 1) - gammaln(r + 1) - gammaln(n - r + 1)


log_weight = (log_choose(interface_sites, count)
              + log_choose(bulk_sites, dopants - count) - count * e_seg / kt)
weight = np.exp(log_weight - log_weight.max())
mean_interface = (count * weight).sum() / weight.sum()
x_interface = mean_interface / interface_sites
x_bulk = (dopants - mean_interface) / bulk_sites
odds = x_bulk / (1 - x_bulk) * np.exp(-e_seg / kt)
x_isotherm = odds / (1 + odds)
assert abs(x_isotherm / x_interface - 1) < 0.01


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("metal hopping", T_METAL)
show("semiconductor strong hopping", T_STRONG)
show("semiconductor weak hopping", T_WEAK)
show("interface hopping", T_INTERFACE)
show("metal site level", METAL_LEVEL)
show("host site level", HOST_LEVEL)
show("donor site level", DONOR_LEVEL)
show("electronic smearing", SMEARING)
print(f"semiconductor atoms in contact, bulk cell: {N_SEMI}, {N_BULK}")
print(f"metal atoms in the two contacts: {SIZES[0]}, {SIZES[1]}")
print(f"deep donor layer: {DEEP + 1}")
show("semiconductor band gap", 2 * half_gap)
show("Fermi level, large metal", fermi_limit)
show("alignment dV", alignment)
show("E_bulk(D+) - E_bulk", bulk_ionized - bulk_perfect)
show("bulk addition with Fermi and alignment terms", add_bulk)
show("interface addition E_int(D) - E_int", add_interface)
show("host chemical potential", mu_host)
mu_rich = 2 * DONOR_LEVEL
for name, mu_d in (("rich", mu_rich), ("poor", mu_rich - 1)):
    show(f"dopant chemical potential, {name}", mu_d)
    show(f"bulk formation energy, {name}", add_bulk - mu_d + mu_host)
    show(f"interface formation energy, {name}", add_interface - mu_d + mu_host)
for s in layers:
    print(f"layer {s + 1}: matched {segregation[s]:.4f} eV, "
          f"direct move {moves[s]:.4f} eV")
for n in SIZES:
    print(f"{n} metal atoms: matched minus direct "
          f"{1000 * finite_gap[n]:.3f} meV, law {1000 * finite_law[n]:.3f} meV")
show("donor level from total energies", donor_total)
show("donor level from bound-state equation", donor_analytic)
show("donor level minus Fermi level", donor_analytic - fermi_limit)
show("layer 1 result with neutral bulk reference", neutral_reference)
show("metal chemical potential", mu_metal)
show("mu_metal - mu_host", mu_metal - mu_host)
show("metal site, chemical potentials omitted", metal_without_mu)
show("metal site, chemical potentials included", metal_site)
show("metal site, closed exchange", metal_direct)
show("temperature", temperature, "K", 0)
show("thermal energy", kt, "eV", 5)
print(f"bulk sites, interface sites, dopants: "
      f"{bulk_sites}, {interface_sites}, {dopants}")
print(f"bulk occupation, exact count: {x_bulk:.5e} (fraction)")
print(f"interface occupation, exact count: {x_interface:.5e} (fraction)")
print(f"interface occupation, isotherm: {x_isotherm:.5e} (fraction)")
print("done: every assertion held")
```

Printed output:

```
metal hopping: 1.0000 eV
semiconductor strong hopping: 2.0000 eV
semiconductor weak hopping: 1.2000 eV
interface hopping: 1.0000 eV
metal site level: 0.2000 eV
host site level: 0.0000 eV
donor site level: -1.5000 eV
electronic smearing: 0.0500 eV
semiconductor atoms in contact, bulk cell: 100, 200
metal atoms in the two contacts: 400, 800
deep donor layer: 41
semiconductor band gap: 1.6000 eV
Fermi level, large metal: 0.2000 eV
alignment dV: 0.5000 eV
E_bulk(D+) - E_bulk: -2.2720 eV
bulk addition with Fermi and alignment terms: -1.5720 eV
interface addition E_int(D) - E_int: -1.5762 eV
host chemical potential: -2.1845 eV
dopant chemical potential, rich: -3.0000 eV
bulk formation energy, rich: -0.7565 eV
interface formation energy, rich: -0.7607 eV
dopant chemical potential, poor: -4.0000 eV
bulk formation energy, poor: 0.2435 eV
interface formation energy, poor: 0.2393 eV
layer 1: matched -0.0042 eV, direct move -0.0042 eV
layer 2: matched -0.0621 eV, direct move -0.0621 eV
layer 3: matched -0.0001 eV, direct move -0.0001 eV
layer 4: matched -0.0211 eV, direct move -0.0211 eV
layer 6: matched -0.0074 eV, direct move -0.0074 eV
layer 10: matched -0.0010 eV, direct move -0.0010 eV
400 metal atoms: matched minus direct 3.894 meV, law 3.927 meV
800 metal atoms: matched minus direct 1.952 meV, law 1.963 meV
donor level from total energies: 0.7209 eV
donor level from bound-state equation: 0.7209 eV
donor level minus Fermi level: 0.5209 eV
layer 1 result with neutral bulk reference: -0.5251 eV
metal chemical potential: -1.0745 eV
mu_metal - mu_host: 1.1099 eV
metal site, chemical potentials omitted: -0.7123 eV
metal site, chemical potentials included: 0.3976 eV
metal site, closed exchange: 0.3976 eV
temperature: 900 K
thermal energy: 0.07756 eV
bulk sites, interface sites, dopants: 200000, 400, 1000
bulk occupation, exact count: 4.98947e-03 (fraction)
interface occupation, exact count: 5.26559e-03 (fraction)
interface occupation, isotherm: 5.26559e-03 (fraction)
done: every assertion held
```
